# Truncated Overlap Sums, Negative Norms and Variational Collapse in Bloch Bases

A band calculation in a local basis drops all overlaps beyond the third neighbour; the largest of them is 0.006. At most k points the energies look ordinary, though not all of them are accurate: in the example below the lowest level at \(k=0.8\,\pi/a\) is 0.080 hartree instead of 0.158. Near the zone edge the lowest level falls to −0.7, −7 or −700 hartree, depending on where the k mesh happens to lie, or the eigenvalue solver stops because the overlap matrix is not positive definite. A 5-cell supercell of the same crystal has a healthy overlap matrix, and a 4-cell supercell does not.

The tempting belief behind this failure is that an overlap much smaller than 1 may be neglected. The proper comparison is with the smallest eigenvalue of \(S(k)\), which diffuse orbitals can make very small. Canonical orthogonalization removes the collapse, but it does not put back what the truncation took away.

## The counter-example

Take an infinite chain with lattice constant \(a=4\) bohr and the one-particle Hamiltonian, in Hartree atomic units,
\[
\hat H=-\tfrac12\frac{d^2}{dx^2}-V_0\cos(Gx),\qquad G=\frac{2\pi}{a},\quad V_0=0.2\ \text{hartree}.
\]
Each site carries two normalized Gaussians \(\phi_\alpha(x)=(2\alpha/\pi)^{1/4}e^{-\alpha x^2}\), with exponents 0.5 (compact) and 0.04 bohr⁻² (diffuse). These are model parameters and describe no particular material.

For exponents \(\alpha\) at the origin and \(\beta\) at \(R=na\), put \(p=\alpha+\beta\), \(\mu=\alpha\beta/p\), \(P=\beta R/p\). Completing the square,
\[
\alpha x^2+\beta(x-R)^2=p(x-P)^2+\mu R^2 ,
\]
so the Gaussian integral gives the overlap
\[
s(R)=\Big(\frac{4\alpha\beta}{p^2}\Big)^{1/4}e^{-\mu R^2}.
\]
Since \(\partial_x^2\phi_\beta(x-R)=\partial_R^2\phi_\beta(x-R)\), the kinetic element is \(-\tfrac12 s''(R)=\mu(1-2\mu R^2)\,s(R)\). Averaging \(\cos Gx\) over a Gaussian centred at \(P\) gives the potential element \(-V_0\cos(GP)\,e^{-G^2/4p}\,s(R)\). Let \(S_n\) and \(H_n\) be the 2×2 matrices of these elements between site 0 and site \(n\). The Bloch matrices, cut at neighbour \(N\), are
\[
S_N(k)=\sum_{|n|\le N}e^{ikna}S_n,\qquad H_N(k)=\sum_{|n|\le N}e^{ikna}H_n ,
\]
and \(S(k)\), \(H(k)\) without index are the full sums.

**The diffuse function alone.** Its overlaps with neighbours 1 to 5 are 0.7261, 0.2780, 0.05613, 0.005976 and 0.000335. At \(k=\pi/a\) the phases alternate in sign. With \(N=3\),
\[
1-2(0.7261)+2(0.2780)-2(0.05613)\approx-0.0085 .
\]
A squared norm has come out negative. Adding the fourth neighbours, \(+2(0.005976)\), and the fifth, \(-2(0.000335)\), brings the sum to 0.0028, the converged value. The terms are of order one, but they cancel almost completely, and the dropped term is four times the true result.

**Both functions.** At \(\pi/a\) the eigenvalues of \(S_3\) are −0.0112 and 0.966. The equation \(H_3c=ES_3c\) has the roots −0.183 and 0.210 hartree. For reference, an expansion in 31 plane waves, labelled "exact" in the numerical output, gives 0.2045 hartree for the lowest level at \(\pi/a\) and −0.0160 hartree for the band bottom at \(k=0\). The root −0.183 hartree (−4.99 eV) therefore lies 0.167 hartree below the band bottom, and so below every state of the band. The second root resembles the physical level, but filling levels from below would occupy the spurious one first.

**Along k.** The smallest eigenvalue of \(S_3(k)\) is negative for \(k\) between 0.888 and 1 in units of \(\pi/a\). Stepping into this window from its edge by \(10^{-1},10^{-2},10^{-3},10^{-4}\) of its width gives lowest roots of −0.73, −6.7, −67 and −669 hartree. A mesh that comes closer to the edge finds a lower energy, without limit.

## Why the full overlap is positive and can be tiny

Define the Bloch sums \(\chi_i^k(x)=\sum_n e^{ikna}\phi_i(x-na)\). For \(\psi=\sum_i c_i\chi_i^k\), the norm in one cell is
\[
\int_0^a|\psi|^2dx=\sum_{ij}c_i^*c_j\sum_{m,n}e^{ik(n-m)a}\int_0^a\phi_i^*(x-ma)\phi_j(x-na)\,dx .
\]
Put \(n=m+l\) and shift \(x\) by \(ma\). The sum over \(m\) joins the cell integrals into one over the whole line, which is \((S_l)_{ij}\). Hence
\[
\int_0^a|\psi|^2dx=c^\dagger S(k)c .
\]
This is positive unless \(\psi=0\), so \(S(k)\) is positive definite whenever the Bloch sums are linearly independent. The proof needs every \(l\), and no finite cutoff inherits it automatically.

To see how small the norm can be, expand \(\chi_i^k\) in plane waves \(e^{i(k+G)x}\), where \(G\) now runs over all multiples of \(2\pi/a\). The same joining of cells, with \(e^{-iGna}=1\), gives the coefficients \(\tilde\phi_i(k+G)/a\), with \(\tilde\phi(q)=\int\phi(x)e^{-iqx}dx\). Integrating over a cell of length \(a\),
\[
S_{ij}(k)=\frac1a\sum_G\tilde\phi_i^*(k+G)\,\tilde\phi_j(k+G).
\]
For one Gaussian, \(\tilde\phi(q)=(2\pi/\beta)^{1/4}e^{-q^2/4\beta}\), and
\[
S(k)=\sqrt{\frac{2\pi}{\beta a^2}}\sum_G e^{-(k+G)^2/2\beta}.
\]
A diffuse orbital has little Fourier weight at large wave vectors. At the zone edge the two smallest, \(\pm\pi/a\), dominate:
\[
S(\pi/a)\approx2\sqrt{\frac{2\pi}{\beta a^2}}\;e^{-\pi^2/(2\beta a^2)} .
\]
For odd \(N\) the first dropped term there is \(+2e^{-\beta a^2(N+1)^2/2}\). The truncated norm becomes negative, to leading order, when this exceeds \(S(\pi/a)\). Comparing exponents and ignoring the square-root prefactor,
\[
(N+1)a\lesssim\frac{\pi}{\beta a}.
\]
The necessary range thus grows as \(1/\beta\), whereas the width of the orbital grows only as \(\beta^{-1/2}\). A cutoff at a fixed number of orbital widths eventually fails as the orbital becomes more diffuse. In the opposite limit of compact orbitals, \(\beta a^2\gg1\), all overlaps between sites are small, \(S(k)\approx1\), and neglecting them is harmless for positivity.

In the two-function basis the smallest eigenvalue at \(\pi/a\) is smaller still, \(2.0\times10^{-5}\). There the diffuse Bloch sum is nearly a pure \(\cos(\pi x/a)\), which is also the main part of the compact one, so the two are almost dependent.

## What a sharp cutoff does

**Kernel.** Inserting \(S_n=\frac{a}{2\pi}\int S(k')e^{-ik'na}dk'\), integrated over the Brillouin zone, into the truncated sum gives
\[
S_N(k)=\frac{a}{2\pi}\int D_N\big((k-k')a\big)S(k')\,dk',\qquad D_N(x)=\sum_{|n|\le N}e^{inx}=\frac{\sin\big((N+\frac12)x\big)}{\sin(x/2)} .
\]
The kernel \(D_N\) has negative lobes. Where \(S(k)\) is small, a lobe that reaches the region of large \(S(k')\) can outweigh the local value.

**A sufficient condition.** Write \(\Delta S=S_N-S\). For any unit vector, \(c^\dagger S_Nc=c^\dagger Sc+c^\dagger\Delta S\,c\), so
\[
\lambda_{\min}(S_N)\ \ge\ \lambda_{\min}(S)-\sum_{|n|>N}\|S_n\| .
\]
Positivity is guaranteed when the tail is below \(\lambda_{\min}(S)\). The minima over the zone are:

- \(N=1\): −0.456, at \(k=\pi/a\)
- \(N=2\): −0.069, at \(k=0.687\,\pi/a\)
- \(N=3\): −0.0112, at \(k=\pi/a\)
- \(N=4\): \(+6.7\times10^{-4}\), at \(k=\pi/a\)
- \(N=5\): \(+5.0\times10^{-7}\), at \(k=\pi/a\)
- \(N=6\): \(+2.03\times10^{-5}\), at \(k=\pi/a\)

The place of failure moves with \(N\). For \(N=2\) the main missing diffuse term is \(2(0.0561)\cos3ka\). Its loss lowers the norm most at \(ka=0\), where the norm is large and no harm is done, and at \(ka=2\pi/3\), near the position found. It raises the norm at the zone edge. Checking only the edge would miss this failure.

The condition is not necessary: at \(N=4\) the tail is \(6.9\times10^{-4}\), far above \(2.0\times10^{-5}\), yet the matrix is positive definite. Nor does positivity prove accuracy. The minimum is about 33 times too large at \(N=4\) and 40 times too small at \(N=5\). At \(N=6\) the tail, \(3.1\times10^{-7}\), is at last small beside the eigenvalue to be represented.

**Supercells.** Treat \(M\) cells as one periodic cell at its \(\Gamma\) point, adding all images of each retained overlap. Apply the resulting matrix to the vector with entries \(e^{ikma}c\) on site \(m\), where \(k=2\pi j/(Ma)\):
\[
\sum_{|n|\le N}S_n\,e^{ik(m+n)a}c=e^{ikma}S_N(k)c .
\]
Its eigenvalues are therefore those of \(S_N(k)\) at the \(M\) folded points. In units of \(\pi/a\), four cells contain \(|k|=0,\,0.5,\,1\), and five contain \(0,\,0.4,\,0.8\). With \(N=3\) the first set hits the negative window and reproduces −0.0112; the second misses it, with a minimum of +0.0164. Unfolding the offending eigenvector identifies its primitive k point. A healthy supercell matrix says nothing about the k points that do not fold into it.

## Why the energy collapses

Let \(S_N\) be indefinite at some \(k\), and let \(c_0\) satisfy \(c_0^\dagger S_Nc_0=0\), with \(S_Nc_0\ne0\) and \(c_0^\dagger H_Nc_0\ne0\). For real \(t\), the vector \(c_0+tS_Nc_0\) has norm
\[
2t\,\|S_Nc_0\|^2+O(t^2),
\]
which changes sign with \(t\), while the energy numerator tends to a nonzero constant. The quotient \(Q=c^\dagger H_Nc/c^\dagger S_Nc\) therefore tends to \(-\infty\) on one side of \(t=0\).

More can be said if \(H_N\) is positive definite, as it is at \(\pi/a\) in the example, where its lowest eigenvalue is 0.0021 hartree. Put \(y=H_N^{1/2}c\) and \(B=H_N^{-1/2}S_NH_N^{-1/2}\). Then \(H_Nc=ES_Nc\) becomes \(By=y/E\). If \(\mu_i\) are the eigenvalues of \(B\), the roots are \(E_i=1/\mu_i\). A congruence preserves the signs of eigenvalues, so there are as many negative roots as \(S_N\) has negative eigenvalues. In the eigenbasis of \(B\),
\[
Q=\frac{\sum_i|y_i|^2}{\sum_i\mu_i|y_i|^2}.
\]
When the denominator is negative, it lies between \(\mu_{\min}\sum_i|y_i|^2\) and 0, so \(Q\) runs from \(-\infty\) up to \(1/\mu_{\min}\). When it is positive, \(Q\ge1/\mu_{\max}\).

The root −0.183 hartree is thus a maximum among vectors of negative norm, not a minimum. A general eigenvalue solver, which does not require a positive definite overlap, returns this finite number, whereas direct minimization can run past it: trial vectors of norm −0.0201 and −0.000200 give −19.6 and −1948 hartree. The product of norm and quotient stays near 0.39 hartree, as expected for a fixed numerator and a vanishing denominator.

The divergence along \(k\) has the same origin. In the eigenbasis of \(S_N\), with eigenvalues \(s_1\to0\) and \(s_2>0\), and with \(h_{ij}\) the elements of \(H_N\), the condition for a root is
\[
(h_{11}-Es_1)(h_{22}-Es_2)=|h_{12}|^2
\quad\Longrightarrow\quad
Es_1=h_{11}-\frac{|h_{12}|^2}{h_{22}-Es_2}.
\]
For the root with \(|E|\to\infty\) the last term vanishes, leaving
\[
E\simeq\frac{h_{11}}{s_1(k)} .
\]
Here \(h_{11}>0\), so the root goes to \(-\infty\) inside the window and to \(+\infty\) outside. At the smallest step quoted above, \(10^{-4}\) of the width, this formula and the solved root both give −669.1 hartree.

## What canonical orthogonalization cures

Diagonalize \(S_N=UsU^\dagger\), keep the eigenvectors with \(s_i>\tau>0\), form \(X=U_{\rm kept}s_{\rm kept}^{-1/2}\), and diagonalize \(X^\dagger H_NX\). Since \(X^\dagger S_NX=1\), negative norms are gone, and all energies satisfy \(|E|\le\|H_N\|/\tau\). That is the cure of the collapse.

The remaining error follows from comparing the truncated and full quotients of the same vector. Let \(v\) be a computed eigenvector with energy \(E_N\), \(R=v^\dagger Hv/v^\dagger Sv\), and \(\Delta H=H_N-H\). Subtracting \(v^\dagger Hv-Rv^\dagger Sv=0\) in the numerator,
\[
E_N-R=\frac{v^\dagger H_Nv-R\,v^\dagger S_Nv}{v^\dagger S_Nv}
=\frac{v^\dagger\Delta H\,v-R\,v^\dagger\Delta S\,v}{v^\dagger S_Nv}.
\]
On the retained space \(v^\dagger S_Nv\ge s_{\min}\|v\|^2\), where \(s_{\min}\) is the smallest retained eigenvalue. Therefore
\[
|E_N-R|\le\frac{\|\Delta H\|+|R|\,\|\Delta S\|}{s_{\min}} .
\]
The variational principle applies to \(R\), not to \(E_N\). The computed lowest energy may lie below the true level by up to this bound.

The threshold is caught between two failures. If \(\tau\) is minute, small positive eigenvalues that are wrong survive. Just outside the negative window, \(\tau=10^{-10}\) keeps both functions and puts the second level at 669 hartree, where converged sums in the same basis give 0.489 and the plane-wave reference 0.430. If \(\tau\) exceeds \(\|\Delta S\|\), the error of every retained norm, \(|v^\dagger\Delta S\,v|\), is less than the fraction \(\|\Delta S\|/\tau<1\) of \(v^\dagger S_Nv\), but useful directions may be lost. With \(\tau=0.03\) and \(N=3\), a function is dropped at 59 of 201 k points between 0 and \(\pi/a\).

At \(\pi/a\) this costs little: 0.2099 against 0.2045 hartree. The error of 0.00535 hartree exceeds the bound of 0.00455 without contradiction, because the bound measures the distance to \(R\), which itself lies above the true level once a function is missing. At other k points the error can be much larger. On the same 201 points, the error of the lowest level relative to the plane-wave reference ranges from −0.021 to +0.049 hartree, the latter (1.33 eV) at \(k=0.710\,\pi/a\), the first point where a function is dropped. The negative end shows that the upper-bound property has really been lost. With the diffuse function as the whole basis, the filter leaves no function at \(\pi/a\): the band has a hole there.

## The correct statement

The full \(S(k)\) of linearly independent Bloch sums is positive definite. A sharply truncated one is guaranteed to be so if the neglected tail is smaller than \(\lambda_{\min}(S(k))\), and otherwise may fail at k points that depend on the cutoff. Canonical orthogonalization with a suitable threshold bounds the energies; converged sums for both \(S\) and \(H\) restore the variational principle.

With converged sums and both functions kept, the largest error of the lowest level in the example is 0.0004 hartree. The second level is described much less well: at \(\pi/a\) both Bloch sums are even, so the odd second state at 0.404 hartree lies outside the basis. Filtering is then a separate decision about near-dependence: \(\tau=10^{-4}\) removes a function at \(\pi/a\) and in a short interval next to it, and raises the largest error to 0.006 hartree. Here an eigenvalue of \(2\times10^{-5}\) is still far above double-precision rounding, so the function is better kept. When such eigenvalues approach the numerical error of the matrices, dropping them is justified.

Positivity by itself is too weak a goal, as a smooth cutoff shows. Multiply \(S_n\) and \(H_n\) by \(1-|n|/(N+1)\). The kernel becomes
\[
\sum_{|n|\le N}\Big(1-\frac{|n|}{N+1}\Big)e^{inx}=\frac1{N+1}\Big|\sum_{j=0}^{N}e^{ijx}\Big|^2\ge0,
\]
because \(N+1-|n|\) pairs \((j,j')\) have \(j-j'=n\). The tapered overlap is a nonnegative average of positive matrices. The same average of \(H(k')-E_{\rm b}S(k')\ge0\), with \(E_{\rm b}\) the band bottom, forbids energies below \(E_{\rm b}\). Yet for \(N=3\) the tapered level at \(\pi/a\) is 0.037 hartree instead of 0.2045, since the average mixes in other k points. The matrix is positive definite, nothing collapses, and the band energy is still wrong.

## Values computed for the example and the checks

```
lattice constant 4.0 bohr, V0 0.20 hartree
exponents 0.50 and 0.04 bohr^-2
diffuse-diffuse overlap, neighbour 1: 7.261e-01
diffuse-diffuse overlap, neighbour 2: 2.780e-01
diffuse-diffuse overlap, neighbour 3: 5.613e-02
diffuse-diffuse overlap, neighbour 4: 5.976e-03
diffuse-diffuse overlap, neighbour 5: 3.355e-04
N=1: min eig S -4.564e-01 at k=1.000 pi/a, tail 7.13e-01
N=2: min eig S -6.895e-02 at k=0.687 pi/a, tail 1.25e-01
N=3: min eig S -1.124e-02 at k=1.000 pi/a, tail 1.26e-02
N=4: min eig S +6.694e-04 at k=1.000 pi/a, tail 6.91e-04
N=5: min eig S +4.964e-07 at k=1.000 pi/a, tail 2.02e-05
N=6: min eig S +2.030e-05 at k=1.000 pi/a, tail 3.13e-07
N=8: min eig S +1.999e-05 at k=1.000 pi/a, tail 1.11e-11
converged: min eig S 1.999e-05 at k=1.000 pi/a
4-cell supercell, N=3: min eig S -1.124e-02
5-cell supercell, N=3: min eig S +1.644e-02
diffuse S(pi/a): converged 0.00281, N=3 -0.00849
eigenvalues of S at pi/a, N=3: -0.01124, 0.96611
lowest eigenvalue of H matrix, N=3: 2.059e-03 hartree
trial norm -2.01e-02: quotient -19.56 hartree
trial norm -2.00e-04: quotient -1947.51 hartree
exact band bottom (k=0): -0.01603 hartree
raw roots at pi/a, N=3: -0.18321, 0.20987 hartree
spurious root at pi/a: -4.985 eV
negative window, N=3: k from 0.88768 to 1 pi/a
inside edge by 1e-01 of width: root -0.726 hartree
inside edge by 1e-02 of width: root -6.737 hartree
inside edge by 1e-03 of width: root -66.955 hartree
inside edge by 1e-04 of width: root -669.141 hartree
edge formula at the last point: -669.149 hartree
outside edge, tau=1e-10: second level 669.1 hartree
exact second level there: 0.42990 hartree
exact level at pi/a: 0.20453 hartree
N=3 canonical, tau=0.03: 0.20988 hartree; bound 0.00455
converged sums, all functions: 0.20453 hartree
converged, tau=1e-4, 1 kept: 0.20985 hartree
k points with a function dropped, N=3: 59 of 201
error range, N=3 canonical: -0.02098 to +0.04894 hartree
largest error at k=0.710 pi/a: 1.332 eV
largest error, converged sums: 0.00044 hartree
largest error, converged tau=1e-4: 0.00581 hartree
diffuse-only basis at pi/a, N=3: 0 functions kept
tapered N=3 level at pi/a: 0.03694 hartree
```
